# Small-signal circuit of a ferroelectric film and roll-off of negative-capacitance gain: a program that tests the result

```python
"""Small-signal circuit of a ferroelectric film and roll-off of negative-capacitance gain.

Result under test: the Landau-Khalatnikov equation
    rho dP/dt = E - alpha P - beta P^3,   D = eps_b E + P
makes the polarization branch of a film (thickness t, area A) a resistor rho t/A in
series with C_F = A/(a t), a = alpha + 3 beta P0^2, with eps_b A/t in parallel.
With a capacitor c_s (per area) in series, the voltage gain across c_s is
    H(s) = [1 + c_b (r s - k)] / [1 + (c_b + c_s)(r s - k)],
    k = -a t, r = rho t, c_b = eps_b/t,
and closed formulas give the frequencies where |H| = 1 and |H| = H(0)/sqrt(2).
All quantities are SI inside the program; lower-case c is capacitance per
unit area and lower-case r is resistance times area.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- inputs (rough values for hafnium-zirconium oxide on alumina) ----------
P_r = 17e-2            # remanent polarization, C/m^2
E_c = 1.2e8            # intrinsic coercive field, V/m
rho = 0.1              # viscosity, ohm m
t_film = 5e-9          # ferroelectric thickness, m
d_ins = 2e-9           # insulator thickness, m
side = 100e-9          # edge of the square device, m
rel_b, rel_ins = 10.0, 9.0
eps_b, eps_ins = rel_b * const.epsilon_0, rel_ins * const.epsilon_0
area = side**2

alpha = -3 * np.sqrt(3) * E_c / (2 * P_r)
beta = -alpha / P_r**2
c_s = eps_ins / d_ins
c_b = eps_b / t_film
r = rho * t_film
k = -alpha * t_film

# Landau coefficients: turning point and zero of the static curve, found on a grid
P_grid = np.linspace(0, P_r, 200001)
static_field = alpha * P_grid + beta * P_grid**3
assert abs(-static_field.min() / E_c - 1) < 1e-8
assert abs(static_field[-1]) < 1e-8 * E_c
P_turn = P_grid[np.argmin(static_field)]
assert abs(P_turn * np.sqrt(3) / P_r - 1) < 1e-4


# ---------- derived formulas ----------
def gain_formula(s, k, cb, cs):
    return (1 + cb * (r * s - k)) / (1 + (cb + cs) * (r * s - k))


def unity_frequency(k, cb, cs):
    return np.sqrt(k * (2 / (2 * cb + cs) - k)) / r / (2 * np.pi)


def corner_frequency(k, cb, cs):
    num, den, total = 1 - k * cb, 1 - k * (cb + cs), cb + cs
    return num * den / np.sqrt(num**2 * total**2 - 2 * den**2 * cb**2) / r / (2 * np.pi)


gain_dc = gain_formula(0, k, c_b, c_s)
gain_ideal = 1 / (1 - k * c_s)
f_unity = unity_frequency(k, c_b, c_s)
f_corner = corner_frequency(k, c_b, c_s)
f_unity_ideal = np.sqrt(1 - 1 / gain_ideal**2) / (2 * np.pi * r * c_s)
f_corner_ideal = 1 / (2 * np.pi * gain_ideal * r * c_s)
decay_rate = (1 / (c_b + c_s) - k) / r


# ---------- roll-off from a nodal solution of the network ----------
def network_gain(f, cb):
    """Nodes: m between resistor and negative capacitor, o the output."""
    w = 2 * np.pi * f
    y_r, y_f = 1 / r, 1j * w * (-1 / k)
    y_b, y_s = 1j * w * cb, 1j * w * c_s
    matrix = np.array([[y_r + y_f, -y_f], [-y_f, y_f + y_b + y_s]])
    return np.linalg.solve(matrix, np.array([y_r, y_b]))[1]


for cb, g0, fu, fc in ((c_b, gain_dc, f_unity, f_corner),
                       (0.0, gain_ideal, f_unity_ideal, f_corner_ideal)):
    assert abs(network_gain(1e5, cb) / g0 - 1) < 1e-4
    root_u = brentq(lambda f: abs(network_gain(f, cb)) - 1, 1e6, 1e13)
    root_c = brentq(lambda f: abs(network_gain(f, cb)) - g0 / np.sqrt(2), 1e6, 1e13)
    assert abs(root_u / fu - 1) < 1e-6 and abs(root_c / fc - 1) < 1e-6


# ---------- nonlinear time-domain equation of the stack ----------
def film_field(P, V, t=t_film):
    return (c_s * V - P) / (eps_b + c_s * t)


def polarization_rate(P, V, t=t_film):
    return (film_field(P, V, t) - alpha * P - beta * P**3) / rho


def static_state(V):
    return brentq(lambda P: polarization_rate(P, V), -P_r, P_r, xtol=1e-16)


def lock_in(f, bias, drive=1e-3):
    """Phasors of P, film field and output voltage for a small cosine drive."""
    w, P0 = 2 * np.pi * f, static_state(bias)
    start = (np.ceil(25 * f / decay_rate) + 1) / f
    times = start + np.arange(800) / 200 / f
    sol = solve_ivp(lambda x, y: polarization_rate(y, bias + drive * np.cos(w * x)),
                    (0, times[-1]), [P0], method="DOP853", t_eval=times,
                    rtol=1e-10, atol=1e-14, max_step=1 / (30 * f))
    assert sol.success
    P = sol.y[0]
    V = bias + drive * np.cos(w * times)
    E = film_field(P, V)
    V_out = V - E * t_film
    phase = np.exp(-1j * w * times)
    return P0, [2 * np.mean((y - y.mean()) * phase) for y in (P, E, V_out / drive)]


simulated_unity = None
for bias in (0.0, 0.5):
    for f in (0.3 * f_unity, f_unity, f_corner):
        P0, (p, e, h) = lock_in(f, bias)
        w = 2 * np.pi * f
        a = alpha + 3 * beta * P0**2
        branch = e * t_film / (1j * w * p)          # voltage over polarization current
        circuit = rho * t_film + a * t_film / (1j * w)
        assert abs(branch / circuit - 1) < 1e-4
        assert abs(branch.real / r - 1) < 1e-3      # resistor alone
        assert abs(h / gain_formula(1j * w, -a * t_film, c_b, c_s) - 1) < 1e-4
        if bias == 0 and f == f_unity:
            simulated_unity = abs(h)
assert abs(simulated_unity - 1) < 1e-4

# stability limit for uniform polarization: slope of the nonlinear rate for films on both sides of it
t_max = (1 + alpha * eps_b) / (-alpha * c_s)
for t in (t_film, 0.8 * t_max, 1.2 * t_max):
    dP = 1e-6
    slope = (polarization_rate(dP, 0, t) - polarization_rate(-dP, 0, t)) / (2 * dP)
    predicted = -(1 / (eps_b / t + c_s) + alpha * t) / (rho * t)
    assert abs(slope / predicted - 1) < 1e-5
    assert (slope < 0) == (t < t_max)

# ---------- neglected effect: tunnelling leak through the insulator ----------
barrier, mass = 3.0 * const.e, 0.3 * const.m_e     # rough values
kappa = np.sqrt(2 * mass * barrier) / const.hbar
x = 2 * kappa * d_ins
integral = quad(lambda u: u * np.exp(-x * (np.sqrt(1 + u * u) - 1)), 0, 10)[0]
leak = 2 * const.e**2 / const.h * kappa**2 / (2 * np.pi) * integral * np.exp(-x)
leak_closed = (const.e**2 / (np.pi * const.h) * np.exp(-x)
               * (kappa / (2 * d_ins) + 1 / (4 * d_ins**2)))
assert abs(leak / leak_closed - 1) < 1e-6
# linear motion of (P, output voltage) with the input shorted
row_P = np.array([-alpha / rho, -1 / (rho * t_film)])
row_V = (row_P - np.array([0, leak])) / (c_b + c_s)
drift = max(np.linalg.eigvals(np.array([row_P, row_V])).real)
drift_formula = leak / (1 / k - c_b - c_s)
assert drift > 0 and abs(drift / drift_formula - 1) < 1e-2

# ---------- neglected effect: domains, resolved over depth ----------
n_f = 40
step = t_film / n_f
n_i = int(round(d_ins / step))
n_all = n_f + n_i
eps_cell = np.r_[np.full(n_f, eps_b), np.full(n_i, eps_ins)]
gradient = np.zeros((n_all, n_all - 1))
for i in range(n_all - 1):
    gradient[i, i], gradient[i + 1, i] = 1 / step, -1 / step
eps_node = (eps_cell[1:] + eps_cell[:-1]) / 2
neumann = 2 * np.eye(n_f) - np.eye(n_f, k=1) - np.eye(n_f, k=-1)
neumann[0, 0] = neumann[-1, -1] = 1
neumann /= step**2


def depolarization(q):
    """Matrix from P(z) cos(qx) to minus the field it makes in the film."""
    poisson = step * (gradient.T @ (eps_cell[:, None] * gradient)
                      + q * q * np.diag(eps_node))
    g_f = gradient[:n_f]
    m = step * g_f @ np.linalg.solve(poisson, g_f.T)
    return (m + m.T) / 2


lowest = np.linalg.eigvalsh(depolarization(0) + alpha * np.eye(n_f))[0]
assert abs(lowest / (rho * decay_rate) - 1) < 1e-6   # uniform mode is the circuit pole
q = 1e9
sheet = 1 / (t_film * q * (eps_b / np.tanh(q * t_film) + eps_ins / np.tanh(q * d_ins)))
assert abs(depolarization(q).sum() / n_f / sheet - 1) < 1e-2
q_list = np.linspace(0.1e9, 6e9, 60)
matrices = [depolarization(q) for q in q_list]


def softest(g):
    values = [np.linalg.eigvalsh(m + (alpha + g * q * q) * np.eye(n_f) + g * neumann)[0]
              for q, m in zip(q_list, matrices)]
    return min(values), q_list[int(np.argmin(values))]


low, high = 1e-12, 1e-8
assert softest(low)[0] < 0 < softest(high)[0]
for _ in range(30):
    mid = np.sqrt(low * high)
    low, high = (mid, high) if softest(mid)[0] < 0 else (low, mid)
g_min, q_soft = high, softest(high)[1]

# ---------- other neglected effects ----------
def static_output(V):
    return V - t_film * film_field(static_state(V), V)


gain_large = static_output(0.1) / 0.1
P_bias = static_state(0.5)
field_ins = static_output(0.5) / d_ins
field_film = film_field(P_bias, 0.5)
T_0, T_hot = 700.0, 358.0                         # rough Curie-Weiss temperature; hot device
k_hot = k * (T_0 - T_hot) / (T_0 - 300.0)
gain_hot = gain_formula(0, k_hot, c_b, c_s)
f_unity_hot = unity_frequency(k_hot, c_b, c_s)
ion_density, ion_charge = 3e28, 2.5 * const.e     # rough moving oxygen density and charge
inertia = 16 * const.atomic_mass / (ion_density * ion_charge**2)
inertia_ratio = inertia * (2 * np.pi * f_unity)**2 / -alpha

# ---------- output ----------
print(f"Remanent polarization P_r = {P_r*100:.1f} uC/cm2")
print(f"Coercive field E_c = {E_c/1e8:.2f} MV/cm")
print(f"Viscosity rho = {rho*100:.1f} ohm cm")
print(f"Film thickness = {t_film*1e9:.1f} nm, insulator = {d_ins*1e9:.1f} nm")
print(f"Relative permittivity: background {rel_b:.1f}, insulator {rel_ins:.1f}")
print(f"Device edge = {side*1e9:.0f} nm")
print(f"alpha = {alpha:.4e} m/F")
print(f"beta = {beta:.4e} m^5/(F C^2)")
print(f"Negative-capacitance limit of P = {P_turn*100:.2f} uC/cm2")
print(f"Resistor rho t/A = {r/area/1e3:.2f} kohm")
print(f"Landau capacitance C_F = {-area/k*1e15:.4f} fF")
print(f"C_F per area = {-100/k:.3f} uF/cm2")
print(f"Background capacitance per area = {c_b*100:.3f} uF/cm2")
print(f"Insulator capacitance per area = {c_s*100:.3f} uF/cm2")
print(f"eps_b |alpha| = {-alpha*eps_b:.4f}")
print(f"2 pi f_unity rho eps_b = {2*np.pi*f_unity*rho*eps_b:.4f}")
print(f"Time rho/|alpha| = {-rho/alpha*1e12:.2f} ps")
print(f"Time R C_S = {r*c_s*1e12:.2f} ps")
print(f"Without background: dc gain = {gain_ideal:.4f}")
print(f"Without background: -3 dB frequency = {f_corner_ideal/1e9:.3f} GHz")
print(f"Without background: unity-gain frequency = {f_unity_ideal/1e9:.3f} GHz")
print(f"With background: dc gain = {gain_dc:.4f}")
print(f"With background: -3 dB frequency = {f_corner/1e9:.3f} GHz")
print(f"With background: unity-gain frequency = {f_unity/1e9:.3f} GHz")
print(f"With background: high-frequency gain = {c_b/(c_b+c_s):.4f}")
print(f"Simulated nonlinear gain at unity-gain frequency = {simulated_unity:.5f}")
print(f"Decay time of stack = {1e12/decay_rate:.2f} ps")
print(f"Largest film thickness stable against uniform polarization changes = {t_max*1e9:.2f} nm")
print(f"Unity-gain frequency if rho = {rho*1e4:.0f} ohm cm: {f_unity/100/1e6:.2f} MHz")
print(f"Static gain for 0.1 V input = {gain_large:.4f}")
print(f"At 0.5 V input: P = {P_bias*100:.3f} uC/cm2")
print(f"At 0.5 V input: insulator field = {field_ins/1e8:.3f} MV/cm")
print(f"At 0.5 V input: film field = {field_film/1e8:.3f} MV/cm")
print(f"Tunnel barrier = {barrier/const.e:.1f} eV, mass = {mass/const.m_e:.1f} m_e")
print(f"Tunnel conductance per area (exponential factor only) = {leak/1e4:.3e} S/cm2")
print(f"Leakage drift time = {1e6/drift:.3f} us")
print(f"Leakage drift rate/(2 pi) = {drift/(2*np.pi)/1e6:.4f} MHz")
print(f"Curie-Weiss temperature = {T_0:.0f} K, hot device = {T_hot:.0f} K")
print(f"Hot device: dc gain = {gain_hot:.4f}")
print(f"Hot device: unity-gain frequency = {f_unity_hot/1e9:.3f} GHz")
print(f"Inertia term over |alpha| at unity gain = {inertia_ratio:.2e}")
print(f"Least gradient coefficient against domains = {g_min:.3e} m^3/F")
print(f"Wavelength of softest domain pattern at that coefficient, on the q grid = {2*np.pi/q_soft*1e9:.2f} nm")
print("PASS")
```

Output:

```
Remanent polarization P_r = 17.0 uC/cm2
Coercive field E_c = 1.20 MV/cm
Viscosity rho = 10.0 ohm cm
Film thickness = 5.0 nm, insulator = 2.0 nm
Relative permittivity: background 10.0, insulator 9.0
Device edge = 100 nm
alpha = -1.8339e+09 m/F
beta = 6.3458e+10 m^5/(F C^2)
Negative-capacitance limit of P = 9.81 uC/cm2
Resistor rho t/A = 50.00 kohm
Landau capacitance C_F = -1.0906 fF
C_F per area = -10.906 uF/cm2
Background capacitance per area = 1.771 uF/cm2
Insulator capacitance per area = 3.984 uF/cm2
eps_b |alpha| = 0.1624
2 pi f_unity rho eps_b = 0.2237
Time rho/|alpha| = 54.53 ps
Time R C_S = 19.92 ps
Without background: dc gain = 1.5757
Without background: -3 dB frequency = 5.070 GHz
Without background: unity-gain frequency = 6.174 GHz
With background: dc gain = 1.7736
With background: -3 dB frequency = 2.694 GHz
With background: unity-gain frequency = 4.021 GHz
With background: high-frequency gain = 0.3077
Simulated nonlinear gain at unity-gain frequency = 1.00000
Decay time of stack = 60.93 ps
Largest film thickness stable against uniform polarization changes = 11.46 nm
Unity-gain frequency if rho = 1000 ohm cm: 40.21 MHz
Static gain for 0.1 V input = 1.7696
At 0.5 V input: P = 3.975 uC/cm2
At 0.5 V input: insulator field = 4.223 MV/cm
At 0.5 V input: film field = -0.689 MV/cm
Tunnel barrier = 3.0 eV, mass = 0.3 m_e
Tunnel conductance per area (exponential factor only) = 5.679e+00 S/cm2
Leakage drift time = 0.907 us
Leakage drift rate/(2 pi) = 0.1755 MHz
Curie-Weiss temperature = 700 K, hot device = 358 K
Hot device: dc gain = 1.5692
Hot device: unity-gain frequency = 3.858 GHz
Inertia term over |alpha| at unity gain = 1.92e-06
Least gradient coefficient against domains = 1.188e-09 m^3/F
Wavelength of softest domain pattern at that coefficient, on the q grid = 7.85 nm
PASS
```
